# The NESC Hamiltonian and Its Equivalence to the Dirac Matrix: test program

```python
"""
Result under test: the normalized elimination of the small component (NESC),
    L A = E M A,
    L = T U + U^t T - U^t (T - W/(4 c^2)) U + V,   M = S + U^t T U/(2 c^2),
has exactly the n upper (electronic) eigenvalues of the 2n-dimensional Dirac
matrix in a restricted-kinetic-balance basis.
S overlap, T kinetic energy p^2/2, V potential, W = (sigma.p) V (sigma.p),
U maps large-component coefficients A to pseudo-large coefficients B.
Hartree atomic units; energies are relative to the electron rest energy.
One-electron ion, point nucleus; kappa labels the Dirac angular symmetry.
"""
import numpy as np
from scipy.linalg import eigh, solve, inv
from scipy.constants import fine_structure, physical_constants

c = 1.0 / fine_structure
hartree_ev = physical_constants["Hartree energy in eV"][0]
Z = 80.0

# Trapezoidal rule in ln r: spectrally accurate for these integrands.
step = 0.05
r = np.exp(np.arange(-30.0, 0.9, step))
weight = step * r
potential = -Z / r


def integral(f, g):
    return (f * weight) @ g.T


def sym(a):
    return 0.5 * (a + a.T)


def gaussians(kappa, exponents):
    """Radial P, (d/dr + kappa/r) P and the p^2/2 operator acting on P."""
    l = kappa if kappa > 0 else -kappa - 1
    a = exponents[:, None]
    g = np.exp(-a * r**2)
    P = r**(l + 1) * g
    DP = ((l + 1 + kappa) * r**l - 2 * a * r**(l + 2)) * g
    KP = (a * (2*l + 3) * r**(l + 1) - 2 * a**2 * r**(l + 3)) * g
    norm = np.sqrt((P**2) @ weight)[:, None]
    return P / norm, DP / norm, KP / norm


def matrices(P, DP, KP):
    return (sym(integral(P, P)), sym(integral(P, KP)),
            sym(integral(P, potential * P)),
            sym(integral(DP, potential * DP)))


def dirac_levels(P, DP):
    """Original Dirac matrix from first-order operators, unit small functions."""
    F = DP / np.sqrt((DP**2) @ weight)[:, None]
    coupling = c * integral(P, 0 * P) + c * integral(DP, F)
    FF = sym(integral(F, F))
    H = np.block([[integral(P, potential * P), coupling],
                  [coupling.T, integral(F, potential * F) - 2*c**2*FF]])
    zero = np.zeros_like(FF)
    G = np.block([[integral(P, P), zero], [zero, FF]])
    return eigh(sym(H), sym(G), eigvals_only=True)


def modified_pencil(S, T, V, W, light):
    zero = np.zeros_like(S)
    H = np.block([[V, T], [T, W / (4*light**2) - T]])
    G = np.block([[S, zero], [zero, T / (2*light**2)]])
    return H, G


def upper_U(S, T, V, W, light):
    n = len(S)
    H, G = modified_pencil(S, T, V, W, light)
    energy, vectors = eigh(H, G)
    A, B = vectors[:n, n:], vectors[n:, n:]
    return solve(A.T, B.T).T, energy


def nesc_pair(S, T, V, W, U, light):
    L = T @ U + U.T @ T - U.T @ (T - W / (4*light**2)) @ U + V
    M = S + U.T @ T @ U / (2*light**2)
    return sym(L), sym(M)


def nesc_levels(S, T, V, W, U, light):
    return eigh(*nesc_pair(S, T, V, W, U, light), eigvals_only=True)


def exact_level(n_principal, kappa):
    gamma = np.sqrt(kappa**2 - (Z / c)**2)
    n_eff = n_principal - abs(kappa) + gamma
    return c**2 * (1 / np.sqrt(1 + (Z / c / n_eff)**2) - 1)


print(f"speed of light c = {c:.6f} a.u.;  Z = {Z:.0f};  2c^2 = {2*c**2:.3f} Eh")

# ---- One exponential function exp(-Z r), kappa = -1 ----
e = np.exp(-Z * r)[None, :]
P1, DP1, KP1 = r * e, -Z * r * e, (Z - 0.5 * Z**2 * r) * e
norm1 = np.sqrt((P1**2) @ weight)[:, None]
P1, DP1, KP1 = P1 / norm1, DP1 / norm1, KP1 / norm1
one = matrices(P1, DP1, KP1)
levels1 = dirac_levels(P1, DP1)
x = (Z / c)**2
U_plus = 2 * (np.sqrt(1 + x) - 1) / x
U_minus = -2 * (np.sqrt(1 + x) + 1) / x
E_plus = nesc_levels(*one, np.array([[U_plus]]), c)[0]
E_minus = nesc_levels(*one, np.array([[U_minus]]), c)[0]
assert abs(E_plus - levels1[1]) < 1e-6
assert abs(E_minus - levels1[0]) < 1e-6
assert abs(levels1[1] - Z**2 * (U_plus / 2 - 1)) < 1e-6
L1, M1 = nesc_pair(*one, np.array([[U_plus]]), c)
print("One function exp(-Zr):")
print(f"  x = (Z/c)^2 = {x:.6f}")
print(f"  S = {one[0][0,0]:.6f}, T = {one[1][0,0]:.4f} Eh, V = {one[2][0,0]:.4f} Eh")
print(f"  W/(4c^2) = {one[3][0,0]/(4*c**2):.4f} Eh")
print(f"  electron-branch U = {U_plus:.6f}, other root U = {U_minus:.6f}")
print(f"  L = {L1[0,0]:.4f} Eh, M = {M1[0,0]:.6f}")
print(f"  NESC energy, electron branch = {E_plus:.4f} Eh")
print(f"  NESC energy, other root = {E_minus:.4f} Eh")

# ---- Large Gaussian bases, three symmetries ----
exponents = 20.0 * 2.0**np.arange(26)
n = len(exponents)
print(f"Gaussian basis: n = {n}, exponents {exponents[0]:.1f} to "
      f"{exponents[-1]:.4e} bohr^-2, ratio {exponents[1]/exponents[0]:.1f}")
states = {-1: [("1s1/2", 1), ("2s1/2", 2)], 1: [("2p1/2", 2)],
          -2: [("2p3/2", 2)]}
found = {}
for kappa, labels in states.items():
    P, DP, KP = gaussians(kappa, exponents)
    S, T, V, W = matrices(P, DP, KP)
    # p^2/2 from second derivatives equals half the norm of sigma.p chi.
    scale = np.sqrt(np.outer(np.diag(T), np.diag(T)))
    assert np.max(np.abs(T - 0.5 * integral(DP, DP)) / scale) < 1e-10
    reference = dirac_levels(P, DP)
    mu = eigh(W / (4*c**2) - T, T / (2*c**2), eigvals_only=True)[-1]
    # Rounding is set by the largest eigenvalues and the metric conditioning.
    assert reference[n-1] <= mu + 1e-3
    assert reference[n] > mu and mu < -2*c**2 + 1e-3
    U, _ = upper_U(S, T, V, W, c)
    levels = nesc_levels(S, T, V, W, U, c)
    deviation = np.abs(levels - reference[n:])
    assert np.all(deviation < 1e-3 + 1e-8 * np.abs(reference[n:]))
    nonrel = eigh(T + V, S, eigvals_only=True)
    print(f"kappa = {kappa:+d}: mu = {mu:.3f} Eh, "
          f"level n = {reference[n-1]:.3f} Eh, level n+1 = {reference[n]:.3f} Eh")
    print(f"  highest of the n upper levels = {reference[-1]:.4e} Eh")
    print(f"  largest relative NESC-Dirac deviation, all n levels = "
          f"{np.max(deviation/np.abs(reference[n:])):.1e}")
    for k, (label, principal) in enumerate(labels):
        exact = exact_level(principal, kappa)
        assert abs(levels[k] / exact - 1) < 1e-3  # finite-basis error
        found[label] = levels[k]
        print(f"  {label}: NESC {levels[k]:.3f}, Dirac matrix "
              f"{reference[n+k]:.3f} Eh")
        print(f"    exact {exact:.3f}, nonrelativistic {nonrel[k]:.3f} Eh")
    if kappa == -1:
        L, M = nesc_pair(S, T, V, W, U, c)
        wrong_metric = eigh(L, S, eigvals_only=True)[0]
        collapsed = nesc_levels(S, T, V, W, np.eye(n), c)[0]
        assert wrong_metric < levels[0] - 1.0
        assert collapsed < -2*c**2
        print(f"  lowest level with metric S instead of M = {wrong_metric:.3f} Eh")
        print(f"  lowest level with U = 1 in this basis = {collapsed:.4e} Eh")
print(f"1s1/2 NESC energy = {found['1s1/2']*hartree_ev/1000:.4f} keV")
splitting = found["2p3/2"] - found["2p1/2"]
print(f"2p splitting = {splitting:.3f} Eh = {splitting*hartree_ev/1000:.4f} keV")

# ---- Six functions: identities, projector, errors of an approximate U ----
small_exponents = 200.0 * 3.0**np.arange(6)
m = len(small_exponents)
Ps, DPs, KPs = gaussians(-1, small_exponents)
small = matrices(Ps, DPs, KPs)
S, T, V, W = small
target = dirac_levels(Ps, DPs)[m:]
U_vec, _ = upper_U(*small, c)

# U without eigenvectors: projector from the Newton matrix-sign iteration.
H, G = modified_pencil(*small, c)
sign = solve(G, H) / c**2 + np.eye(2*m)
for _ in range(60):
    sign = 0.5 * (sign + inv(sign))
projector = 0.5 * (np.eye(2*m) + sign)
U = solve(projector[:m, :m].T, projector[m:, :m].T).T
U_difference = np.max(np.abs(U - U_vec))
assert U_difference < 1e-7
assert np.max(np.abs(nesc_levels(*small, U, c) - target)) < 1e-5

# Quadratic matrix equation for U and the factorized form of L.
left = T + (W / (4*c**2) - T) @ U
right = (T / (2*c**2)) @ U @ solve(S, V + T @ U)
assert np.max(np.abs(left - right)) < 1e-8 * np.max(np.abs(T))
L, M = nesc_pair(*small, U, c)
assert np.max(np.abs(L - M @ solve(S, V + T @ U))) < 1e-8 * np.max(np.abs(T))

# One energy-independent U agrees with elimination at every single energy.
energy, A = eigh(L, M)
for k in range(m):
    eliminated = solve(T * (1 + energy[k] / (2*c**2)) - W / (4*c**2),
                       T @ A[:, k])
    assert np.max(np.abs(U @ A[:, k] - eliminated)) < 1e-7

# Any other U gives ordered levels at or below the exact matrix levels.
rng = np.random.default_rng(7)
for size in (0.01, 0.1, 1.0):
    for _ in range(20):
        trial = U + size * rng.standard_normal((m, m))
        assert np.all(nesc_levels(*small, trial, c) <= target + 1e-5)
unit_level = nesc_levels(*small, np.eye(m), c)[0]
assert unit_level < target[0]


def mixing_error(eps):
    return target[0] - nesc_levels(*small, U + eps*(np.eye(m) - U), c)[0]


quadratic_ratio = mixing_error(2e-3) / mixing_error(1e-3)
assert abs(quadratic_ratio - 4) < 0.1

# Fixed basis, growing speed of light.
U_size, unit_error = [], []
for factor in (30, 60):
    U_c, all_levels = upper_U(*small, factor * c)
    U_size.append(np.max(np.abs(U_c - np.eye(m))))
    unit_error.append(all_levels[m]
                      - nesc_levels(*small, np.eye(m), factor * c)[0])
U_ratio = U_size[0] / U_size[1]
error_ratio = unit_error[0] / unit_error[1]
assert abs(U_ratio - 4) < 0.25
assert abs(error_ratio - 16) < 1.0

print(f"Six-function basis: exponents {small_exponents[0]:.0f} to "
      f"{small_exponents[-1]:.0f} bohr^-2, ratio 3")
print(f"  max |U(projector) - U(eigenvectors)| = {U_difference:.1e}")
print(f"  lowest level: exact U {energy[0]:.4f} Eh, U = 1 {unit_level:.4f} Eh")
print(f"  energy-error ratio when the error of U doubles = {quadratic_ratio:.3f}")
print(f"  c doubled (30c to 60c): |U-1| falls by factor {U_ratio:.3f}")
print(f"  c doubled (30c to 60c): U=1 energy error falls (rounding affects the decimals) by {error_ratio:.2f}")
print("success")
```

Running it gives:

```
speed of light c = 137.035999 a.u.;  Z = 80;  2c^2 = 37557.730 Eh
One function exp(-Zr):
  x = (Z/c)^2 = 0.340809
  S = 1.000000, T = 3200.0000 Eh, V = -6400.0000 Eh
  W/(4c^2) = -545.2939 Eh
  electron-branch U = 0.926813, other root U = -12.663604
  L = -3685.5380 Eh, M = 1.073187
  NESC energy, electron branch = -3434.1988 Eh
  NESC energy, other root = -46923.5313 Eh
Gaussian basis: n = 26, exponents 20.0 to 6.7109e+08 bohr^-2, ratio 2.0
kappa = -1: mu = -37788.664 Eh, level n = -37818.084 Eh, level n+1 = -3532.170 Eh
  highest of the n upper levels = 8.2162e+06 Eh
  largest relative NESC-Dirac deviation, all n levels = 7.8e-12
  1s1/2: NESC -3532.170, Dirac matrix -3532.170 Eh
    exact -3532.192, nonrelativistic -3200.000 Eh
  2s1/2: NESC -904.844, Dirac matrix -904.844 Eh
    exact -904.848, nonrelativistic -800.000 Eh
  lowest level with metric S instead of M = -3927.017 Eh
  lowest level with U = 1 in this basis = -2.5970e+06 Eh
kappa = +1: mu = -37858.128 Eh, level n = -37936.488 Eh, level n+1 = -904.850 Eh
  highest of the n upper levels = 8.7645e+06 Eh
  largest relative NESC-Dirac deviation, all n levels = 6.1e-12
  2p1/2: NESC -904.850, Dirac matrix -904.850 Eh
    exact -904.848, nonrelativistic -800.000 Eh
kappa = -2: mu = -37773.885 Eh, level n = -37817.638 Eh, level n+1 = -817.807 Eh
  highest of the n upper levels = 9.4923e+06 Eh
  largest relative NESC-Dirac deviation, all n levels = 5.3e-12
  2p3/2: NESC -817.807, Dirac matrix -817.807 Eh
    exact -817.807, nonrelativistic -800.000 Eh
1s1/2 NESC energy = -96.1152 keV
2p splitting = 87.042 Eh = 2.3685 keV
Six-function basis: exponents 200 to 48600 bohr^-2, ratio 3
  max |U(projector) - U(eigenvectors)| = 4.0e-15
  lowest level: exact U -3474.7709 Eh, U = 1 -3638.7529 Eh
  energy-error ratio when the error of U doubles = 3.997
  c doubled (30c to 60c): |U-1| falls by factor 3.974
  c doubled (30c to 60c): U=1 energy error falls (rounding affects the decimals) by 16.10
success
```
